**Parabolic extrapolation to H⁻ and F⁻**

The program compares directly computed ionisation energies \(I(Z)\) with the values of a parabola through the next three members of the isoelectronic series; \(Z\) is the nuclear charge and \(Z_c\) the charge at which \(I\) vanishes. For two electrons it asserts that the miss found from variational energies equals the one built from the \(1/Z\)-expansion coefficients, within \(10^{-5}\) hartree. It also asserts that the coefficient ratios rise over the orders examined and stay below \(Z_c\), which supports but does not prove that the threshold limits the series. The H⁻ miss is 2.7% of the affinity and is left over from larger terms of opposite sign. For ten electrons, equation-of-motion CCSD in a 58-function basis gives a miss of 15% for F⁻ and 0.76% for Ne. The program asserts that the relative miss is more than five times larger for each anion than for the neutral atom of its series, and that the F⁻ miss exceeds what a pure \(1/Z\) tail would predict from Ne. The thresholds lie at \(Z_c=0.911\) and, at the coupled-cluster level, 8.73. Relativity is omitted, and the ten-electron values also carry basis and correlation errors.

## Verification by program

```python
# Claim under test: a parabola through the ionisation energies I(Z) of the three
# next members of an isoelectronic series misses the anion value by
#   miss = sum_k c_k w_k,  I(Z) = a Z^2 + b Z + c + sum_{k>=1} c_k Z^-k,
# where w_k is the third difference of Z^-k, provided the series converges at
# all four charges. For N = 2 the first omitted term alone does not give the
# miss of H-; for N = 10 no coefficients are computed.
# Zc is the threshold charge, I(Zc) = 0.
# N = 2: correlated variational basis. N = 10: IP-EOM-CCSD, MP2, Hartree-Fock.
# Z: nuclear charge; e[n]: coefficients of E/Z^2 in powers of 1/Z.
import numpy as np
from numpy.polynomial import laguerre as lag
from scipy.linalg import eigh, cholesky, solve_triangular
from scipy.optimize import brentq, minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto, scf, cc, mp

EV = physical_constants["Hartree energy in eV"][0]


def parabola(values, nodes, target):
    """Value at target of the parabola through three (node, value) pairs."""
    coeff = np.linalg.solve(np.vander(np.array(nodes, float), 3),
                            np.array([values[z] for z in nodes]))
    return float(np.polyval(coeff, target))


# ---------- two electrons: Laguerre functions of perimetric coordinates ----------
def two_electron_matrices(omega):
    pts, wts = lag.laggauss(omega + 3)
    L = lag.lagvander(pts, omega).T
    D = np.array([lag.lagval(pts, lag.lagder(np.eye(omega + 1)[n]))
                  for n in range(omega + 1)]) - L / 2

    def prod(f, g, h):
        return np.einsum("i,j,k->ijk", f, g, h).ravel()

    x, y, zeta = [g.ravel() for g in np.meshgrid(pts, pts, pts, indexing="ij")]
    weight = prod(wts, wts, wts)
    z = zeta / 2
    r1, r2, r12 = (y + z) / 2, (x + z) / 2, (x + y) / 2
    labels = [(a, b, c) for a in range(omega + 1) for b in range(a, omega + 1)
              for c in range(omega + 1) if a + b + c <= omega]
    labels.sort(key=sum)
    F = np.array([prod(L[a], L[b], L[c]) + prod(L[b], L[a], L[c])
                  for a, b, c in labels])
    gx = np.array([prod(D[a], L[b], L[c]) + prod(D[b], L[a], L[c])
                   for a, b, c in labels])
    gy = np.array([prod(L[a], D[b], L[c]) + prod(L[b], D[a], L[c])
                   for a, b, c in labels])
    gz = 2 * np.array([prod(L[a], L[b], D[c]) + prod(L[b], L[a], D[c])
                       for a, b, c in labels])
    d1, d2, d12 = -gx + gy + gz, gx - gy + gz, gx + gy - gz
    vol = weight * r1 * r2 * r12
    S = (F * vol) @ F.T
    V = (F * (weight * r12 * (r1 + r2))) @ F.T
    W = (F * (weight * r1 * r2)) @ F.T
    cross = ((d1 * (weight * r2 * (r1**2 + r12**2 - r2**2) / 2)) @ d12.T
             + (d2 * (weight * r1 * (r2**2 + r12**2 - r1**2) / 2)) @ d12.T)
    T = ((d1 * vol) @ d1.T + (d2 * vol) @ d2.T) / 2 + (d12 * vol) @ d12.T
    T = T + (cross + cross.T) / 2
    low = cholesky(S, lower=True)

    def orthonormal(M):
        half = solve_triangular(low, M, lower=True)
        full = solve_triangular(low, half.T, lower=True)
        return (full + full.T) / 2

    small = sum(1 for lab in labels if sum(lab) <= omega - 2)
    return orthonormal(T), orthonormal(V), orthonormal(W), small


T, V, W, n_small = two_electron_matrices(11)
n_full = len(T)


def lowest(Z, k, n):
    H = k * k * T[:n, :n] + k * (W[:n, :n] - Z * V[:n, :n])
    return eigh(H, eigvals_only=True, subset_by_index=[0, 0])[0]


def ground(Z, n=n_full):
    """Lowest energy with the length scale k of the basis optimised."""
    best = minimize_scalar(lambda k: lowest(Z, k, n), method="bounded",
                           bounds=(0.3 * Z, 1.2 * Z), options={"xatol": 0.01})
    return best.fun, best.x


I2 = {}
for Z in range(1, 6):
    energy, scale = ground(Z)
    assert abs(ground(Z, n_small)[0] - energy) < 2e-6
    I2[Z] = -Z * Z / 2 - energy
    if Z == 1:
        k_anion = scale
zc2 = brentq(lambda Z: ground(Z)[0] + Z * Z / 2, 0.88, 0.97, xtol=1e-5)
zc2_small = brentq(lambda Z: ground(Z, n_small)[0] + Z * Z / 2,
                   0.88, 0.97, xtol=1e-5)
assert abs(zc2 - zc2_small) < 0.004 and zc2 < 1

# Z-expansion coefficients from the perturbation recursion
ORDERS = 60
levels, U = np.linalg.eigh(k_anion**2 * T - k_anion * V)
pert = U.T @ (k_anion * W) @ U
psi = [np.eye(n_full)[0]]
e = [levels[0]]
for n in range(1, ORDERS + 1):
    e.append(pert[0] @ psi[n - 1])
    rhs = pert @ psi[n - 1] - sum((e[j] * psi[n - j] for j in range(1, n)),
                                  np.zeros(n_full))
    new = np.zeros(n_full)
    new[1:] = rhs[1:] / (levels[0] - levels[1:])
    psi.append(new)
e = np.array(e)
assert abs(e[0] + 1) < 1e-6 and abs(e[1] - 5 / 8) < 1e-6
series_gap = e.sum() - lowest(1, k_anion, n_full)
assert abs(series_gap) < 1e-5
ratios = e[6:13] / e[5:12]
assert np.all(np.diff(ratios) > 0) and ratios[-1] < zc2

# the miss from the energies against the miss from the coefficients
miss2, lead2, rest2 = {}, {}, {}
powers = np.arange(1, ORDERS - 1)
for Z in (1, 2):
    miss2[Z] = I2[Z] - parabola(I2, (Z + 1, Z + 2, Z + 3), Z)
    w = (float(Z)**-powers - 3 * (Z + 1.0)**-powers
         + 3 * (Z + 2.0)**-powers - (Z + 3.0)**-powers)
    terms = -e[3:] * w
    lead2[Z], rest2[Z] = terms[0], terms[1:].sum()
    assert abs(lead2[Z] + rest2[Z] - miss2[Z]) < 1e-5
assert abs(miss2[1] / I2[1]) > 5 * abs(miss2[2] / I2[2])

print("TWO ELECTRONS")
print(f"basis functions: {n_full}")
for Z in range(1, 6):
    print(f"I(Z={Z}) = {I2[Z]:.6f} hartree")
q234, q345 = parabola(I2, (2, 3, 4), 1), parabola(I2, (3, 4, 5), 1)
print(f"H- from parabola Z=2,3,4: {q234:.6f} hartree")
print(f"H- from parabola Z=3,4,5: {q345:.6f} hartree")
print(f"H- from series a,b,c only: {0.5 - 0.625 - e[2]:.6f} hartree")
print(f"H- direct: {I2[1] * EV:.4f} eV; parabola 2,3,4: {q234 * EV:.4f} eV")
for Z, name in ((1, "H-"), (2, "He")):
    print(f"{name} miss (direct - parabola): {miss2[Z]:.6f} hartree"
          f" = {100 * miss2[Z] / I2[Z]:.3f} % of I")
    print(f"  1/Z term {lead2[Z]:.6f}, all higher {rest2[Z]:.6f} hartree")
print("e2..e8 (hartree): " + " ".join(f"{v:.6f}" for v in e[2:9]))
print(f"series sum - direct energy at Z=1: {series_gap:.1e} hartree")
print(f"ratio e6/e5 = {ratios[0]:.3f}, e9/e8 = {ratios[3]:.3f},"
      f" e12/e11 = {ratios[6]:.3f}")
print(f"threshold charge Zc = {zc2:.4f} (smaller basis {zc2_small:.4f})")

# ---------- ten electrons at continuous nuclear charge ----------
S_EXP = [0.08 * 3.0**i for i in range(12)]
P_EXP = [0.06 * 2.7**i for i in range(8)]
D_EXP = [0.30, 0.95, 3.0]
F_EXP = [1.4]
SCREEN = 4.15


def ten_electron(Z, all_levels=True):
    """Ionisation energies in eV: EOM-CCSD and, if asked, HF and MP2 differences."""
    factor = ((Z - SCREEN) / (9 - SCREEN))**2
    shells = [[l, [a * factor, 1.0]]
              for l, exps in enumerate((S_EXP, P_EXP, D_EXP, F_EXP)) for a in exps]
    mol = gto.M(atom="Ne 0 0 0", basis={"Ne": shells}, verbose=0)
    hcore = mol.intor("int1e_kin") + mol.intor("int1e_nuc") * Z / 10
    closed = scf.RHF(mol)
    closed.get_hcore = lambda *args: hcore
    closed.conv_tol = 1e-10
    closed.kernel()
    assert closed.converged
    coupled = cc.CCSD(closed)
    coupled.conv_tol_normt = 1e-6
    eris = coupled.ao2mo()
    coupled.kernel(eris=eris)
    assert coupled.converged
    root, _ = coupled.ipccsd(nroots=1, eris=eris)
    result = {"EOM": float(np.ravel(root)[0]) * EV, "size": mol.nao_nr()}
    if all_levels:
        ion = gto.M(atom="Ne 0 0 0", basis={"Ne": shells}, charge=1, spin=1,
                    verbose=0)
        opened = scf.UHF(ion)
        opened.get_hcore = lambda *args: hcore
        opened.conv_tol = 1e-9
        opened.max_cycle = 100
        C = closed.mo_coeff
        opened.kernel(dm0=np.array([C[:, :5] @ C[:, :5].T, C[:, :4] @ C[:, :4].T]))
        assert opened.converged
        corr_closed = mp.MP2(closed).kernel()[0]
        corr_open = mp.UMP2(opened).kernel()[0]
        result["HF"] = (opened.e_tot - closed.e_tot) * EV
        result["MP2"] = result["HF"] + (corr_open - corr_closed) * EV
    return result


data = {Z: ten_electron(Z) for Z in range(9, 14)}
names = {9: "F-", 10: "Ne", 11: "Na+", 12: "Mg2+", 13: "Al3+"}
print("TEN ELECTRONS")
print(f"basis functions: {data[9]['size']} (12s 8p 3d 1f, uncontracted)")
for Z in data:
    print(f"I({names[Z]}): EOM-CCSD {data[Z]['EOM']:.3f}, MP2 {data[Z]['MP2']:.3f},"
          f" HF {data[Z]['HF']:.3f} eV")
miss10 = {}
for level in ("EOM", "MP2", "HF"):
    I10 = {Z: data[Z][level] for Z in data}
    for Z in (9, 10):
        guess = parabola(I10, (Z + 1, Z + 2, Z + 3), Z)
        miss10[level, Z] = I10[Z] - guess
        print(f"{level} {names[Z]}: parabola {guess:.3f} eV, miss"
              f" {miss10[level, Z]:.3f} eV = {100 * miss10[level, Z] / I10[Z]:.2f} %")
I10 = {Z: data[Z]["EOM"] for Z in data}
print(f"EOM F- from parabola Z=11,12,13: {parabola(I10, (11, 12, 13), 9):.3f} eV")
relative = {Z: abs(miss10["EOM", Z] / I10[Z]) for Z in (9, 10)}
assert relative[9] > 0.03 and relative[9] > 5 * relative[10]
tail_growth = ((1 / 9 - 3 / 10 + 3 / 11 - 1 / 12)
               / (1 / 10 - 3 / 11 + 3 / 12 - 1 / 13))
growth = miss10["EOM", 9] / miss10["EOM", 10]
assert growth > tail_growth
print(f"miss(F-)/miss(Ne), EOM: {growth:.2f}; pure 1/Z tail: {tail_growth:.2f}")

# charge at which the ten-electron ionisation energy vanishes
near = {9.0: I10[9]}
for Z in (8.85, 8.75):
    near[Z] = ten_electron(Z, all_levels=False)["EOM"]
zc10 = brentq(lambda Z: parabola(near, (8.75, 8.85, 9.0), Z), 8.4, 9.0)
at_root = ten_electron(zc10, all_levels=False)["EOM"]
assert abs(at_root) < 0.05
print(f"I(8.85) = {near[8.85]:.3f} eV, I(8.75) = {near[8.75]:.3f} eV")
print(f"threshold charge Zc = {zc10:.3f}; I recomputed there {at_root:.4f} eV")
print(f"Zc/Z at the anion: H- {zc2:.3f}, F- {zc10 / 9:.3f}")
print("OK")
```

Running it gives:

```
TWO ELECTRONS
basis functions: 203
I(Z=1) = 0.027751 hartree
I(Z=2) = 0.903724 hartree
I(Z=3) = 2.779913 hartree
I(Z=4) = 5.655566 hartree
I(Z=5) = 9.530972 hartree
H- from parabola Z=2,3,4: 0.026999 hartree
H- from parabola Z=3,4,5: 0.027865 hartree
H- from series a,b,c only: 0.032665 hartree
H- direct: 0.7551 eV; parabola 2,3,4: 0.7347 eV
H- miss (direct - parabola): 0.000752 hartree = 2.709 % of I
  1/Z term -0.002173, all higher 0.002925 hartree
He miss (direct - parabola): -0.000289 hartree = -0.032 % of I
  1/Z term -0.000435, all higher 0.000146 hartree
e2..e8 (hartree): -0.157665 0.008694 -0.000882 -0.001042 -0.000610 -0.000373 -0.000243
series sum - direct energy at Z=1: 4.3e-08 hartree
ratio e6/e5 = 0.586, e9/e8 = 0.683, e12/e11 = 0.731
threshold charge Zc = 0.9111 (smaller basis 0.9111)
TEN ELECTRONS
basis functions: 58 (12s 8p 3d 1f, uncontracted)
I(F-): EOM-CCSD 3.318, MP2 3.607, HF 1.184 eV
I(Ne): EOM-CCSD 21.331, MP2 21.623, HF 19.668 eV
I(Na+): EOM-CCSD 47.023, MP2 47.299, HF 45.526 eV
I(Mg2+): EOM-CCSD 79.891, MP2 80.151, HF 78.474 eV
I(Al3+): EOM-CCSD 119.773, MP2 120.017, HF 118.399 eV
EOM F-: parabola 2.814 eV, miss 0.504 eV = 15.20 %
EOM Ne: parabola 21.168 eV, miss 0.162 eV = 0.76 %
MP2 F-: parabola 3.123 eV, miss 0.484 eV = 13.41 %
MP2 Ne: parabola 21.462 eV, miss 0.161 eV = 0.75 %
HF F-: parabola 0.899 eV, miss 0.285 eV = 24.11 %
HF Ne: parabola 19.555 eV, miss 0.112 eV = 0.57 %
EOM F- from parabola Z=11,12,13: 2.327 eV
miss(F-)/miss(Ne), EOM: 3.10; pure 1/Z tail: 1.44
I(8.85) = 1.376 eV, I(8.75) = 0.211 eV
threshold charge Zc = 8.731; I recomputed there 0.0005 eV
Zc/Z at the anion: H- 0.911, F- 0.970
OK
```
